Charge mismatch in split-capacitance mobility: ten percent at 50 mV drain bias

**1. Definitions and conventions**

Take a long n-channel transistor of length L and width W. The source is the potential reference, x runs from source to drain, and charges per area are written as positive magnitudes. The drain bias V_D is small and positive.

The quasi-Fermi voltage V(x) describes the local electron population. It is 0 at the source and V_D at the drain. The inversion charge per area is Q(V_G, V), where V_G is the gate bias. At zero drain bias V = 0 along the whole channel, and the charge is

Q₀ = Q(V_G, 0).

This is what a split-capacitance measurement supplies. The gate-channel capacitance per area, with source and drain tied together, is C_gc = ∂Q/∂V_G at V = 0, and its integral over gate bias gives Q₀.

The extracted mobility combines this charge with a drain current I_D measured at V_D:

μ_ext = (L/W) I_D / (V_D Q₀).

The fractional deficit is taken relative to the true mobility μ:

δ = 1 − μ_ext/μ.

The overdrive is defined by the charge curve itself:

V_ov = Q₀/C_gc.

The tangent to Q₀(V_G) at the operating bias has slope C_gc, so it reaches zero a distance Q₀/C_gc below that bias. V_ov is that distance. Other threshold definitions give other numbers, as section 6 shows.

The small parameter is ε = V_D/V_ov. For V_D = 50 mV and V_ov = 0.25 V, ε = 0.2. The estimate to be derived is δ ≈ ε/2, or 10 percent.

**2. The current measures an average charge**

Let φ be the electrostatic potential and φ_t = kT/q the thermal voltage. For non-degenerate electrons the density n varies as exp[(φ − V)/φ_t], so

dn/dx = (n/φ_t)(dφ/dx − dV/dx).

The current density along x is drift plus diffusion, with diffusion coefficient D = μφ_t:

J = −qμn dφ/dx + qD dn/dx
= −qμn dφ/dx + qμn(dφ/dx − dV/dx)
= −qμn dV/dx.

The two terms in dφ/dx cancel, so the gradient of V accounts for drift and diffusion together. The minus sign says that conventional current flows from drain to source. In a long channel there is negligible current across the layer, so V does not depend on depth. Integrating qn over depth gives Q, and the current magnitude is

I_D = μ W Q(V) dV/dx.

Without leakage, I_D is the same at every x. Integrating from x = 0 to L, with μ constant for now,

I_D L = μ W ∫₀^{V_D} Q(V) dV.

Define the mean charge Q̄ = (1/V_D) ∫₀^{V_D} Q(V) dV. Then I_D = μ(W/L) V_D Q̄, and substitution into the definition of μ_ext gives

μ_ext/μ = Q̄/Q₀, δ = 1 − Q̄/Q₀.

The electrons have not become slower. The current was carried by the charge present under drain bias, but it was divided by the larger charge present without it.

**3. The linear charge law**

Far above threshold the simplest model, with oxide capacitance C_ox and no body effect, is

Q(V) = C_ox(V_ov − V).

Here C_gc = C_ox and Q₀ = C_ox V_ov, which agrees with the definition of V_ov. The mean is

Q̄ = (C_ox/V_D)(V_ov V_D − V_D²/2) = C_ox(V_ov − V_D/2).

Dividing by Q₀,

δ = V_D/(2V_ov) = ε/2.

The factor 1/2 appears because the charge loss is zero at the source and C_ox V_D at the drain, with mean C_ox V_D/2. Within this law there are no higher terms as long as V_D ≤ V_ov. For the stated biases,

δ = 0.050/(2 × 0.25) = 0.10.

At V_D = V_ov the drain end is empty and δ = 1/2. Beyond that point the long-channel current saturates. The integral stays at C_ox V_ov²/2, so Q̄ = C_ox V_ov²/(2V_D) and δ = 1 − V_ov/(2V_D). The deficit then approaches 1, because μ_ext divides a constant current by a growing voltage.

**4. Leading term for a general charge law**

A real charge curve is not straight. Write Q′ and Q″ for derivatives with respect to V at fixed V_G, taken at V = 0:

Q(V) = Q₀ + Q′V + Q″V²/2 + …

The averages of V and V² over the interval are V_D/2 and V_D²/3, so

Q̄ = Q₀ + Q′V_D/2 + Q″V_D²/6 + …

δ = −Q′V_D/(2Q₀) − Q″V_D²/(6Q₀) + …

The slope Q′ follows from gate charge balance. With ψ the surface potential, Q_b(ψ) the depletion charge and V_G counted from flat band,

C_ox(V_G − ψ) = Q + Q_b(ψ).

Let C_dep = dQ_b/dψ and S = C_ox + C_dep. A small change obeys

C_ox dV_G = dQ + S dψ.

Assume that Q depends on ψ − V alone, and let C_q be its derivative with respect to that difference:

dQ = C_q(dψ − dV).

First hold V fixed. Then dψ = dQ/C_q, so C_ox dV_G = dQ(1 + S/C_q), and

C_gc = C_ox C_q/(C_q + S).

Next hold V_G fixed. Then dψ = −dQ/S, so dQ(1 + C_q/S) = −C_q dV, and

−Q′ = S C_q/(C_q + S).

The ratio of the two results is the body factor:

−Q′/C_gc = S/C_ox = 1 + C_dep/C_ox = m.

The inversion-layer capacitance C_q has cancelled. Therefore −Q′/Q₀ = m C_gc/Q₀ = m/V_ov, and the leading deficit is

δ₁ = m V_D/(2V_ov) = mε/2.

An equivalent form uses the measured quantities directly: δ₁ = m C_gc V_D/(2Q₀). The body factor exceeds 1 because raising V also widens the depletion layer, whose extra charge takes over part of the gate charge. To leading order, a bulk device therefore lies above 10 percent at ε = 0.2, by an amount proportional to C_dep/C_ox. In a lightly doped body this excess is small, and the curvature correction of section 5 can cancel it.

**5. First correction: curvature**

Treat C_dep as constant and let C_q be proportional to Q near the operating point. For Boltzmann electrons this holds in weak inversion, where Q varies as exp[(ψ − V)/φ_t], and in very strong inversion, where it varies as exp[(ψ − V)/(2φ_t)]. Between those limits it is an approximation.

Define r = S/(C_q + S). The expression for C_gc gives C_gc/C_ox = C_q/(C_q + S) = 1 − r, so r can be read from capacitances:

r = 1 − C_gc/C_ox.

Since the derivative of S C_q/(C_q + S) with respect to C_q is S²/(C_q + S)² = r²,

Q″ = −r² dC_q/dV = −r²(C_q/Q₀)Q′ = r²(C_q/Q₀)(−Q′).

Also −Q′ = rC_q, so C_q/Q₀ = (−Q′/Q₀)/r = m/(rV_ov). Inserting this,

Q″/Q₀ = r² · m/(rV_ov) · m/V_ov = r m²/V_ov².

The deficit with its first correction is

δ ≈ mε/2 − r m²ε²/6.

The correction is negative. As the layer is depleted, C_q falls and each further step in V removes less charge, so the charge curve bends upward and its mean lies above the straight-line value. When C_q is very large, r → 0 and the linear law returns.

The opposite limit is weak inversion, where C_q is much smaller than S and r → 1. There ψ hardly depends on V, and Q = Q₀ exp(−V/φ_t). The mean gives

δ = 1 − (φ_t/V_D)[1 − exp(−V_D/φ_t)]
= V_D/(2φ_t) − V_D²/(6φ_t²) + …

In this limit C_gc = Q₀/(mφ_t), so V_ov = mφ_t and mε = V_D/φ_t. The two terms agree with the general formula at r = 1. At 300 K, however, 50 mV exceeds φ_t, so the bracketed form must be used instead of the truncated series.

**6. What counts as overdrive**

Suppose the threshold is found by extrapolating the transfer curve measured at V_D. For a linear law with body factor, I_D is proportional to V_G − V_T − mV_D/2, where V_T is the intercept of the charge curve. The current intercept is therefore higher by mV_D/2. If V′ is the overdrive counted from it, then V_ov = V′ + mV_D/2 and

δ = (mV_D/2)/(V′ + mV_D/2).

With m = 1 and V′ = 0.25 V this is 0.025/0.275, or 9.1 percent.

For a curved charge law the shift is smaller. To first order Q̄ equals the zero-drain charge at the lower gate bias V_G − mV_D/2, and the tangent intercept V_G − Q₀/C_gc itself moves with bias:

d(V_G − Q₀/C_gc)/dV_G = 1 − 1 + Q₀C_gc′/C_gc² = V_ov C_gc′/C_gc,

where C_gc′ = dC_gc/dV_G. From C_gc = C_ox C_q/(C_q + S),

C_gc′/C_gc = [S/(C_q(C_q + S))] dC_q/dV_G = (r/C_q)(C_q/Q₀)C_gc = r/V_ov.

As long as C_q is proportional to Q, the intercept thus drifts by a fraction r of the gate-bias change, and the shift becomes about (1 − r)mV_D/2.

**7. Worked example: an HfO₂ gate stack**

The gate stack has 0.7 nm of SiO₂ under 2.5 nm of HfO₂ with relative permittivity 20. The equivalent oxide thickness is 1.19 nm and C_ox = 2.908 μF/cm². The silicon is uniformly doped at 5×10¹⁷ cm⁻³, L = W = 10 μm, the temperature is 300 K and the true mobility is set to 200 cm²/Vs.

In the linear law Q₀ = 2.908 × 0.25 = 0.727 μC/cm² and Q̄ = 2.908 × 0.225 = 0.654 μC/cm². With W/L = 1,

I_D = 200 × 0.654×10⁻⁶ × 0.050 = 6.54×10⁻⁶ A,

μ_ext = 6.54×10⁻⁶/(0.050 × 0.727×10⁻⁶) = 180 cm²/Vs.

A separate numerical solution of the channel equation, adjusting I_D until V(L) = V_D, gives 6.543 μA and a deficit of 10.00 percent. The inverse correction is not 1.10 but 1/(1 − 0.10) = 1.11.

A fuller calculation takes the charge from Poisson's equation with Boltzmann carriers, integrates it over depth, and then averages it along the channel. The gate bias is chosen so that Q₀/C_gc = 0.25 V. It gives Q₀ = 0.6158 μC/cm², C_gc = 2.463 μF/cm² and Q̄ = 0.5500 μC/cm². The deficit is 10.7 percent and the extracted mobility is 179 cm²/Vs.

The capacitance formula gives m = 1.068, hence δ₁ = 1.068 × 0.10 = 10.7 percent. Direct differentiation of the computed charge gives m = 1.079. Part of the difference arises because Q does not depend strictly on ψ − V. In the charge-sheet approximation, with ε_s the permittivity of silicon and N the doping,

(Q + Q_b)² = 2ε_s qN{ψ + φ_t exp[(ψ − V − 2φ_F)/φ_t]}, Q_b² = 2ε_s qNψ,

where φ_F is the bulk Fermi potential. Subtracting shows that Q² + 2QQ_b depends on ψ − V. If ψ rises at fixed ψ − V, Q_b rises and Q must fall slightly. This extra loss raises the effective m.

The curvature term can now be evaluated. From the capacitances, r = 1 − 2.463/2.908 = 0.153, and

r m²ε²/6 = 0.153 × 1.079² × 0.04/6 = 0.0012.

The two-term result is 10.79 − 0.12 = 10.67 percent, against 10.68 percent from the full average. The closer agreement of the one-term formula with m = 1.068 is partly a cancellation: its smaller body factor offsets the omitted curvature.

The drain-bias dependence is a sharper comparison. At 100 mV, with gate bias unchanged, the leading term is 21.58 percent and the correction is four times larger, 0.48 percent. Their difference, 21.1 percent, matches the full value. This does not confirm the curvature coefficient. The second derivative of the computed charge is about 13 percent smaller than the formula gives, so the true second-order term is 0.41 percent at 100 mV and 0.10 percent at 50 mV; the third-order term, 0.06 and 0.01 percent, makes up most of the gap. At 10 mV the full deficit is 2.15 percent. At a fixed 50 mV, raising V_ov to 0.5 V and 1.0 V gives 5.4 and 2.7 percent, close to the expected inverse proportion.

The intercept shift is also accounted for. Without drift it would be mV_D/2 = 26.7 mV. With the factor 1 − r it becomes 0.847 × 26.7 = 22.6 mV, and the full calculation gives 23.2 mV. The drift of the computed charge curve is 0.13, somewhat below r = 0.153.

A larger change appears if overdrive is counted from the gate bias at which ψ = 2φ_F. At 0.25 V above that threshold the deficit is 16.4 percent. Inverting the leading formula gives a tangent overdrive of only 1.068 × 0.050/(2 × 0.164) ≈ 0.16 V. The surface potential keeps rising after it reaches 2φ_F, and some of the gate bias counted as overdrive is spent on that rise. At the reference bias ψ is 1.054 V, compared with 2φ_F = 0.917 V. The 16.4 percent belongs to the classical layer: quantization delays the charge, and at the same gate bias a self-consistent quantized layer has a tangent overdrive near 0.11 V and a deficit near 23 percent. The 10 percent statement therefore needs its definition of overdrive.

**8. Mobility that varies with charge**

The true mobility also changes along the channel if it depends on Q. Let μ vary as Q^s, and compare μ_ext with the mobility at Q₀. Continuity now requires the average of μQ instead of μ times the average of Q. For the linear law,

μ_ext/μ(Q₀) = (1/V_D) ∫₀^{V_D} (1 − V/V_ov)^{1+s} dV.

Expanding the integrand to second order and averaging,

δ ≈ (1 + s)ε/2 − s(1 + s)ε²/6.

If mobility falls with charge, s is negative: the depleted drain end has a higher mobility, which compensates part of the charge loss. For s = −0.3 the deficit is 7.15 percent. If screening of charged centres makes mobility rise with charge, s is positive, and s = +0.3 gives 12.7 percent. These exponents are illustrative. With these exponents, at 50 mV and fixed tangent overdrive, the change in the estimate is larger than that from any other effect sized here.

**9. Removing the mismatch**

The direct cure is to use the charge present during the current measurement. The drain-end charge Q(V_G, V_D) can be obtained from a gate-channel capacitance measurement with source and drain tied together at V_D relative to the body, and V_G measured from the body. Averaging it with Q₀ removes the linear term. The average exceeds Q̄ by Q″V_D²/12, because the end average contains Q″V_D²/4 and the true mean Q″V_D²/6. In the example the remaining deficit is 0.07 percent.

A simpler choice is the existing zero-drain charge evaluated at V_G − V_D/2. To first order that charge is Q₀ − C_gcV_D/2, whereas Q̄ = Q₀ − mC_gcV_D/2. The remainder is about (m − 1)ε/2, and the full calculation gives 0.8 percent.

Two drain biases also suffice if gate leakage is negligible. Writing δ = aV_D − bV_D², the combination 2μ_ext(V_D/2) − μ_ext(V_D) leaves a deficit bV_D²/2. With 25 and 50 mV the remainder is 0.06 percent. A leakage error that varies as 1/V_D is tripled by this combination, relative to its value at V_D, so leakage must be corrected first if it matters.

Lowering V_D reduces the mismatch but also the current. Uniform gate leakage is supplied about equally by source and drain at small V_D, and the drain's share subtracts from I_D. For a rough leakage density of 0.1 A/cm² that share is 0.9 percent of the current at 50 mV. If leakage is unchanged, it grows to about 4 percent at 10 mV, more than the 2.15 percent charge mismatch there.

**10. The model beside a real gate stack**

The layer thicknesses, permittivity and doping are rough typical values for a long HfO₂ test transistor, not a fit to a particular device. Real channels depart from Boltzmann statistics and have quantized levels. A triangular-well subband calculation with Fermi statistics, at the same tangent overdrive, gives 10.9 percent. Raising the doping to 3×10¹⁸ cm⁻³ gives 11.6 percent, and raising the temperature to 400 K at the original doping gives 10.7 percent. At the reference bias the field in the SiO₂ layer is about 3 MV/cm, below a rough breakdown field of 10 MV/cm. It rises to about 5 MV/cm at V_ov = 0.5 V and about 9 MV/cm at V_ov = 1.0 V, where the layer is also strongly degenerate, so the 1.0 V case tests the scaling and is not a practical bias for this stack. Constant mobility is a further idealization, and the effect of relaxing it was sized in section 8.

Other errors add to the charge mismatch. A series resistance of 20 Ω lowers the result by 0.2 percent. Velocity saturation lowers it by 0.1 percent if the mobility falls as 1/(1 + μE/v_sat), with E = V_D/L and v_sat = 10⁷ cm/s; a law quadratic in E at low field gives much less. Interface traps at 3×10¹¹ cm⁻² eV⁻¹, if those between ψ = 2φ_F and the operating point all respond in the capacitance measurement, inflate the charge by up to 1.1 percent. This overstates that window, because at the Boltzmann operating point the Fermi level lies about 30 meV above the conduction-band edge, where the gap traps end; stopping at the edge gives 0.8 percent. It is not a bound on the trap error: traps below ψ = 2φ_F can also exchange charge with the channel, and each further 0.1 eV that responds adds about 0.8 percent. Together with the leakage at 50 mV, these rough contributions lower the extracted mobility by a further 2 percent or so. For a 1 μm channel with the same width, series resistance and biases, the resistance error would be about ten times larger, since the channel resistance is proportional to L. The charge mismatch alone then describes the total error less well than in the 10 μm device. The numerical output lists the main values used here.

Computed values

```
SiO2 / HfO2 thickness: 0.7 / 2.5 nm
HfO2 relative permittivity: 20
equivalent oxide thickness: 1.188 nm
oxide capacitance: 2.908 uF/cm2
doping: 5.0e+17 cm^-3; temperature: 300 K
channel length = width: 10 um
true mobility: 200 cm2/Vs
drain bias: 50 mV; overdrive: 0.25 V
-- linear charge law
zero-drain charge: 0.727 uC/cm2
mean charge at drain bias: 0.654 uC/cm2
drain current (shooting): 6.543 uA
extracted mobility: 180.00 cm2/Vs
deficit: 10.00 percent
correction factor: 1.1111
-- Poisson-Boltzmann charge
gate bias from flat band: 1.4058 V
surface potential: 1.0541 V; 2 phi_F: 0.9166 V
gate-channel capacitance: 2.463 uF/cm2
zero-drain charge: 0.6158 uC/cm2
mean charge at drain bias: 0.5500 uC/cm2
body factor, formula / direct: 1.0682 / 1.0791
deficit, formula / full: 10.68 / 10.68 percent
drain current: 5.500 uA
extracted mobility: 178.64 cm2/Vs
deficit at drain bias 10 mV: 2.15 percent
deficit at drain bias 25 mV: 5.37 percent
deficit at drain bias 100 mV: 21.10 percent
deficit at overdrive 0.5 V, 50 mV: 5.36 percent
deficit at overdrive 1.0 V, 50 mV: 2.68 percent
doping 3e18 cm^-3: m 1.1623, deficit 11.64 percent
400 K: m 1.0705, deficit 10.72 percent
quantized degenerate layer: deficit 10.89 percent
-- threshold definition
overdrive from 2 phi_F threshold: deficit 16.37 percent
current-intercept shift: 23.2 mV; m VD/2: 26.7 mV
overdrive from that intercept, m=1: 9.09 percent
-- remaining deficit after cure
average of end charges: 0.067 percent
charge at VG - VD/2: 0.831 percent
extrapolation from 25 and 50 mV: 0.058 percent
-- neglected effects (rough inputs)
mobility ~ Q^-0.3: deficit 7.15 percent
mobility ~ Q^+0.3: deficit 12.73 percent
series resistance 20 ohm: 0.22 percent
gate leakage 0.1 A/cm2: 0.91 percent
traps 3e+11 /cm2/eV: 1.07 percent of charge
velocity saturation (1e7 cm/s): 0.10 percent
field in SiO2 layer: 2.96 MV/cm
```
